# Mean Excitation Energy of Atomic Hydrogen from Its Dipole Spectrum: a numerical check

```python
"""Mean excitation energy I of ground-state atomic hydrogen.

Result under test: ln I = sum_n f_n ln w_n + integral (df/dw) ln w dw,
with I about 15.0 eV, and a bound-only mean that must fall below 13.6 eV.
w: excitation energy, f: dipole oscillator strength, n: principal number,
k: momentum of the freed electron, w = (1 + k^2)/2, q: momentum transfer,
v: ion speed, L: stopping logarithm. Hartree atomic units inside.
Fixed nucleus and nonrelativistic electron are assumed.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, roots_genlaguerre, spherical_jn

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
PROTON_MASS = const.m_p / const.m_e


def gauss(a, b, count):
    x, weight = np.polynomial.legendre.leggauss(count)
    return (a + b) / 2 + (b - a) / 2 * x, (b - a) / 2 * weight


def bound_strength(n):
    n = np.asarray(n, dtype=float)
    return 256 / 3 * np.exp(5 * np.log(n) + (2 * n - 4) * np.log(n - 1)
                            - (2 * n + 4) * np.log(n + 1))


def continuum_strength(k):
    return (256 / 3 * np.exp(-4 * np.arctan(k) / k)
            / ((1 + k**2)**4 * -np.expm1(-2 * np.pi / k)))


# ---- strengths from the definition: radial quadrature ----
r_b, wt_b = gauss(0, 250, 500)
for n in (2, 3, 6):
    u = r_b**2 * np.exp(-r_b / n) * eval_genlaguerre(n - 2, 3, 2 * r_b / n)
    u /= np.sqrt(np.sum(wt_b * u**2))
    radial = np.sum(wt_b * u * r_b * 2 * r_b * np.exp(-r_b))
    direct = (1 - 1 / n**2) / 3 * radial**2
    assert abs(direct / bound_strength(n) - 1) < 1e-8

r_c, wt_c = gauss(0, 40, 90)


def coulomb_wave(l, k):
    """Regular Coulomb wave on r_c, normalised per unit energy."""
    values = [float(mp.re(mp.coulombf(l, -1 / k, k * r))) for r in r_c]
    return np.sqrt(2 / (np.pi * k)) * np.array(values)


for k in (0.3, 1.0, 2.5):
    radial = np.sum(wt_c * coulomb_wave(1, k) * 2 * r_c**2 * np.exp(-r_c))
    direct = (1 + k**2) / 3 * radial**2
    assert abs(direct / continuum_strength(k) - 1) < 1e-6

# ---- sum over bound states and integral over the continuum ----
n_all = np.arange(2, 20001)
w_bound = (1 - 1 / n_all.astype(float)**2) / 2
f_bound = bound_strength(n_all)
angle, wt_angle = gauss(0, np.pi / 2, 500)
k_grid = np.tan(angle)
wt_k = wt_angle * (1 + k_grid**2)
w_free = (1 + k_grid**2) / 2
f_free = continuum_strength(k_grid) * k_grid * wt_k


def moment(power):
    return np.sum(f_bound * w_bound**power) + np.sum(f_free * w_free**power)


share_bound, share_free = f_bound.sum(), f_free.sum()
log_bound = np.sum(f_bound * np.log(w_bound))
log_free = np.sum(f_free * np.log(w_free))
I_mean = np.exp(log_bound + log_free)
I_bound = np.exp(log_bound / share_bound)
I_free = np.exp(log_free / share_free)

# Closure: moments against ground-state expectation values.
ground = 2 * r_b * np.exp(-r_b)
r_squared = np.sum(wt_b * ground**2 * r_b**2)
slope = 2 * (1 - r_b) * np.exp(-r_b)
p_squared = np.sum(wt_b * slope**2)
assert abs(moment(0) - 1) < 1e-7
assert abs(moment(-1) - 2 * r_squared / 3) < 1e-7
assert abs(moment(1) - 2 * p_squared / 3) < 1e-7
threshold = continuum_strength(1e-4)
assert abs(1000**3 * bound_strength(1000) / threshold - 1) < 1e-4
lower, upper = moment(0) / moment(-1), moment(1) / moment(0)
assert I_bound < lower < I_mean < upper

# ---- I again, from diagonalisation in a Laguerre basis ----
size = 50
x_q, wt_q = roots_genlaguerre(size + 5, 2)
r_q, wt_q = x_q / 2, wt_q / 8
value, deriv = [], []
for j in range(size):
    lag = eval_genlaguerre(j, 4, x_q)
    dlag = -eval_genlaguerre(j - 1, 5, x_q) if j else np.zeros_like(x_q)
    scale = np.sqrt(np.sum(wt_q * (r_q * lag)**2))
    value.append(r_q * lag / scale)
    deriv.append(((2 - r_q) * lag + 2 * r_q * dlag) / scale)
value, deriv = np.array(value), np.array(deriv)
overlap = (value * wt_q) @ value.T
hamilton = ((deriv * wt_q / 2) @ deriv.T
            + (value * wt_q * (1 / r_q**2 - 1 / r_q)) @ value.T)
energy, vectors = eigh(hamilton, overlap)
w_basis = energy + 0.5
radial = vectors.T @ (value @ (wt_q * 2 * r_q))
f_basis = 2 / 3 * w_basis * radial**2
I_basis = np.exp(np.sum(f_basis * np.log(w_basis)))
assert abs(f_basis.sum() - 1) < 1e-7
assert abs(I_basis / I_mean - 1) < 1e-4
assert abs(I_mean * HARTREE_EV - 15.0) < 0.05


# ---- strengths at finite q, for the full first-Born logarithm ----
def bound_finite_q(n, q):
    eps = 1 - 1 / n**2
    power = ((n - 3) * np.log((1 - 1 / n)**2 + q**2)
             - (n + 3) * np.log((1 + 1 / n)**2 + q**2))
    return 256 / n**3 * eps * (q**2 + eps / 3) * np.exp(power)


def free_finite_q(k, q):
    eps = 1 + k**2
    phase = np.arctan2(2 * k, q**2 - k**2 + 1)
    bottom = (((q + k)**2 + 1) * ((q - k)**2 + 1))**3
    return (256 * eps * (q**2 + eps / 3) * np.exp(-2 * phase / k)
            / (bottom * -np.expm1(-2 * np.pi / k)))


k_test, q_test = 0.8, 0.7
partial = 0.0
for l in range(11):
    amp = np.sum(wt_c * coulomb_wave(l, k_test)
                 * spherical_jn(l, q_test * r_c) * 2 * r_c * np.exp(-r_c))
    partial += (2 * l + 1) * amp**2
partial *= (1 + k_test**2) / q_test**2
assert abs(partial / free_finite_q(k_test, q_test) - 1) < 1e-5
for q in (0.5, 2.0, 5.0):
    total = (bound_finite_q(n_all.astype(float), q).sum()
             + np.sum(free_finite_q(k_grid, q) * k_grid * wt_k))
    assert abs(total - 1) < 1e-6


def born_log(v):
    """All momentum transfers above w/v, all final states."""
    node, weight = gauss(0, 1, 300)
    n = np.arange(2, 301, dtype=float)[:, None]
    start = np.log((1 - 1 / n**2) / (2 * v))
    span = np.log(40.0) - start
    terms = np.sum(weight * span
                   * bound_finite_q(n, np.exp(start + span * node)), axis=1)
    bound = terms.sum() + terms[-1] * n[-1, 0] / 2
    k, wt = gauss(0, 60, 500)
    k = k[:, None]
    start = np.log((1 + k**2) / (2 * v))
    # The upper end always lies far above both the ridge and the start.
    stop = np.log(k + 40 + (1 + k**2) / (2 * v))
    span = stop - start
    inner = np.sum(weight * span
                   * free_finite_q(k, np.exp(start + span * node)), axis=1)
    return bound + np.sum(wt * k[:, 0] * inner)


# ---- example: 1 MeV proton in atomic hydrogen ----
beam_ev = 1.0e6
speed = np.sqrt(2 * beam_ev / HARTREE_EV / PROTON_MASS)
L_bethe = np.log(2 * speed**2 / I_mean)
L_born = born_log(speed)
shell = L_born - L_bethe
shell_fast = born_log(2 * speed) - np.log(8 * speed**2 / I_mean)
assert abs(shell) < 3 / speed**2
assert 3 < shell / shell_fast < 5.5
to_lab = HARTREE_EV * BOHR_CM**2 * 1e15
stopping = 4 * np.pi / speed**2 * L_bethe * to_lab
stopping_born = 4 * np.pi / speed**2 * L_born * to_lab
error_bound = np.log(I_mean / I_bound) / L_bethe
I_molecule_ev = 19.0  # rough measured size for hydrogen gas, an input
error_molecule = np.log(I_mean * HARTREE_EV / I_molecule_ev) / L_bethe
bare_hartree = np.exp(log_bound) * HARTREE_EV
bare_ev = np.exp(np.sum(f_bound * np.log(w_bound * HARTREE_EV)))
assert abs(bare_hartree / bare_ev - 1) > 0.5

for n in (2, 3, 4, 5):
    print(f"n={n}: energy {(1 - 1/n**2)/2:.5f} hartree, "
          f"f = {float(bound_strength(n)):.5f}")
print(f"df/dw at threshold: {threshold:.4f} per hartree")
print(f"n^3 f_n at n=1000: {1000**3 * float(bound_strength(1000)):.4f}")
print(f"bound strength: {share_bound:.5f}")
print(f"continuum strength: {share_free:.5f}")
print(f"total strength: {moment(0):.6f}")
print(f"sum f/w: {moment(-1):.6f} per hartree")
print(f"sum f*w: {moment(1):.6f} hartree")
print(f"bound part of ln(I/hartree): {log_bound:.5f}")
print(f"continuum part of ln(I/hartree): {log_free:.5f}")
print(f"ln(I/hartree): {log_bound + log_free:.5f}")
print(f"I: {I_mean:.5f} hartree")
print(f"I: {I_mean * HARTREE_EV:.3f} eV")
print(f"I from Laguerre basis: {I_basis * HARTREE_EV:.3f} eV")
print(f"Laguerre basis size: {size} functions")
print(f"lower bound on I: {lower * HARTREE_EV:.3f} eV")
print(f"upper bound on I: {upper * HARTREE_EV:.3f} eV")
print(f"normalised bound-only mean: {I_bound * HARTREE_EV:.3f} eV")
print(f"normalised continuum-only mean: {I_free * HARTREE_EV:.3f} eV")
print(f"unnormalised bound sum, logs in hartree: {bare_hartree:.2f} eV")
print(f"unnormalised bound sum, logs in eV: {bare_ev:.2f} eV")
print(f"proton energy: {beam_ev / 1e6:.1f} MeV")
print(f"proton speed: {speed:.4f} a.u.")
print(f"Bethe logarithm L: {L_bethe:.4f}")
print(f"full first-Born L: {L_born:.4f}")
print(f"stopping, Bethe: {stopping:.4f} eV cm2 per 1e15 atoms")
print(f"stopping, full Born: {stopping_born:.4f} eV cm2 per 1e15 atoms")
print(f"stopping error with bound-only I: {100 * error_bound:+.2f} %")
print(f"shell correction to L: {shell:+.5f}")
print(f"shell correction, relative: {100 * shell / L_bethe:+.2f} %")
print(f"shell correction at 4 times the energy: {shell_fast:+.5f}")
print(f"rough I of hydrogen gas (input): {I_molecule_ev:.0f} eV")
print(f"molecular binding effect on L: {100 * error_molecule:+.1f} %")
print(f"higher-Born parameter 1/v^2: {1 / speed**2:.4f}")
print(f"higher-Born parameter I/v^3: {I_mean / speed**3:.5f}")
print(f"relativity parameter (v/c)^2: {(speed * const.alpha)**2:.5f}")
print(f"electron/proton mass ratio: {1 / PROTON_MASS:.6f}")
print(f"I shift from nuclear motion: "
      f"{-I_mean * HARTREE_EV / (1 + PROTON_MASS):.4f} eV")
print("checks complete")
```

Printed output:

```
n=2: energy 0.37500 hartree, f = 0.41620
n=3: energy 0.44444 hartree, f = 0.07910
n=4: energy 0.46875 hartree, f = 0.02899
n=5: energy 0.48000 hartree, f = 0.01394
df/dw at threshold: 1.5629 per hartree
n^3 f_n at n=1000: 1.5629
bound strength: 0.56500
continuum strength: 0.43500
total strength: 1.000000
sum f/w: 2.000000 per hartree
sum f*w: 0.666667 hartree
bound part of ln(I/hartree): -0.52357
continuum part of ln(I/hartree): -0.07260
ln(I/hartree): -0.59617
I: 0.55092 hartree
I: 14.991 eV
I from Laguerre basis: 14.991 eV
Laguerre basis size: 50 functions
lower bound on I: 13.606 eV
upper bound on I: 18.141 eV
normalised bound-only mean: 10.772 eV
normalised continuum-only mean: 23.029 eV
unnormalised bound sum, logs in hartree: 16.12 eV
unnormalised bound sum, logs in eV: 3.83 eV
proton energy: 1.0 MeV
proton speed: 6.3268 a.u.
Bethe logarithm L: 4.9789
full first-Born L: 4.9520
stopping, Bethe: 1.1910 eV cm2 per 1e15 atoms
stopping, full Born: 1.1846 eV cm2 per 1e15 atoms
stopping error with bound-only I: +6.64 %
shell correction to L: -0.02688
shell correction, relative: -0.54 %
shell correction at 4 times the energy: -0.00639
rough I of hydrogen gas (input): 19 eV
molecular binding effect on L: -4.8 %
higher-Born parameter 1/v^2: 0.0250
higher-Born parameter I/v^3: 0.00218
relativity parameter (v/c)^2: 0.00213
electron/proton mass ratio: 0.000545
I shift from nuclear motion: -0.0082 eV
checks complete
```
